# Tunnel splitting of one electron shared by two hydrogenic donors: a program that tests the result

```python
"""Gerade-ungerade splitting of one electron shared by two hydrogenic donors.

Result under test: E_u - E_g -> 4 R exp(-R-1) for large R, in effective
atomic units, whereas mixing of undistorted 1s orbitals gives (4/3) R exp(-R).
R: donor separation; ra, rb: distances from donors a and b.
xi = (ra+rb)/R, eta = (ra-rb)/R: prolate spheroidal coordinates.
Donor a is at eta=-1, donor b at eta=+1; phi = exp(-r)/sqrt(pi).
psi_a, psi_b: sum and difference of the two lowest states over sqrt(2).
A = psi_a/phi_a: enhancement of the tail by the other donor.
The solver separates the two-centre equation and uses Laguerre functions
in xi and Legendre functions in eta.
"""
import numpy as np
from numpy.polynomial import laguerre, legendre
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import roots_laguerre

LAG_X, LAG_W = roots_laguerre(40)


def radial(E, R, size):
    """Largest eigenvalue and vector of the xi operator."""
    p = R * np.sqrt(-E / 2)
    t = LAG_X / (2 * p)
    xi = 1 + t
    identity = np.eye(size)
    L = np.array([laguerre.lagval(LAG_X, c) for c in identity])
    dL = np.array([laguerre.lagval(LAG_X, laguerre.lagder(c))
                   for c in identity])
    D = dL - L / 2
    kinetic = (D * (LAG_W * (t * t + 2 * t) * 4 * p * p)) @ D.T
    potential = (L * (LAG_W * (2 * R * xi - p * p * xi * xi))) @ L.T
    values, vectors = np.linalg.eigh(potential - kinetic)
    return values[-1], vectors[:, -1], p


def angular(E, R, parity, lmax):
    """Largest eigenvalue and Legendre series of the eta operator."""
    l = np.arange(lmax + 3)
    b = (l[:-1] + 1) / np.sqrt((2 * l[:-1] + 1) * (2 * l[:-1] + 3))
    eta = np.diag(b, 1) + np.diag(b, -1)
    keep = np.arange(parity, lmax + 1, 2)
    matrix = (-E * R * R / 2) * (eta @ eta)[np.ix_(keep, keep)]
    matrix = matrix - np.diag(keep * (keep + 1.0))
    values, vectors = np.linalg.eigh(matrix)
    series = np.zeros(lmax + 1)
    series[keep] = vectors[:, -1] * np.sqrt((2 * keep + 1) / 2)
    return values[-1], series


def solve(R, parity, size=20, lmax=48):
    """Lowest state of given parity: energy, p, xi series, eta series."""
    def mismatch(E):
        return radial(E, R, size)[0] + angular(E, R, parity, lmax)[0]
    centre = -0.5 - 1 / R
    E = brentq(mismatch, centre - 0.1, centre + 0.1, xtol=1e-15, rtol=1e-15)
    _, c, p = radial(E, R, size)
    _, series = angular(E, R, parity, lmax)
    c = c * np.sign(laguerre.lagval(0.0, c))
    series = series * np.sign(legendre.legval(-1.0, series))
    return E, p, c, series


def X(state, xi):
    x = 2 * state[1] * (xi - 1)
    return np.exp(-x / 2) * laguerre.lagval(x, state[2])


def Y(state, eta):
    return legendre.legval(eta, state[3])


def analyse(R):
    """Splittings by several roads, and properties of the localized state."""
    g, u = solve(R, 0), solve(R, 1)
    xi = 1 + LAG_X / R
    wx = LAG_W * np.exp(LAG_X) / R
    z, v = legendre.leggauss(40)
    eta = np.concatenate(((z - 1) / 2, (z + 1) / 2))
    we = np.concatenate((v, v)) / 2
    ra = R * (xi[:, None] + eta) / 2
    rb = R * (xi[:, None] - eta) / 2
    dV = 2 * np.pi * (R / 2)**3 * np.outer(wx, we)
    dV = dV * (xi[:, None]**2 - eta**2)
    psi_g = np.outer(X(g, xi), Y(g, eta))
    psi_u = np.outer(X(u, xi), Y(u, eta))
    ng = 1 / np.sqrt(np.sum(dV * psi_g**2))
    nu = 1 / np.sqrt(np.sum(dV * psi_u**2))
    psi_g, psi_u = ng * psi_g, nu * psi_u
    psi_a, psi_b = (psi_g + psi_u) / 2**0.5, (psi_g - psi_u) / 2**0.5
    phi_a, phi_b = np.exp(-ra) / np.pi**0.5, np.exp(-rb) / np.pi**0.5
    out = {"Eg": g[0], "Eu": u[0], "gap": u[0] - g[0]}

    # flux through the midplane
    slope = legendre.legval(0.0, legendre.legder(u[3]))
    flux = -np.pi * R / 2 * ng * nu * Y(g, 0.0) * slope
    flux = flux * np.sum(wx * X(g, xi) * X(u, xi))
    left = eta < 0
    out["surface"] = flux / np.sum((dV * psi_g * psi_u)[:, left])

    # projection on the undistorted orbital of donor b
    mean = (g[0] + u[0]) / 2
    density = 2 * dV * phi_b * (1 / ra + mean + 0.5) * psi_a
    out["projection"] = density.sum() / np.sum(dV * phi_b * psi_b)
    out["share"] = density[:, left].sum() / density.sum()

    # tail enhancement on the axis at ra/R = 1/4 and 1/2
    for fraction in (0.25, 0.5):
        e = 2 * fraction - 1
        local = (ng * X(g, 1.0) * Y(g, e) + nu * X(u, 1.0) * Y(u, e)) / 2**0.5
        out[fraction] = local * np.pi**0.5 * np.exp(fraction * R)

    # mixing of two undistorted orbitals, all integrals by quadrature
    S = np.sum(dV * phi_a * phi_b)
    J = np.sum(dV * phi_a**2 / rb)
    K = np.sum(dV * phi_a * phi_b / ra)
    norm = np.sum(dV * phi_a**2)
    H = np.array([[-norm / 2 - J, -S / 2 - K], [-S / 2 - K, -norm / 2 - J]])
    levels = eigh(H, [[norm, S], [S, norm]], eigvals_only=True)
    out["lcao"] = levels[1] - levels[0]
    return out


def asymptotic(R):
    return 4 * R * np.exp(-R - 1)


def lcao_formula(R):
    S = np.exp(-R) * (1 + R + R * R / 3)
    K = np.exp(-R) * (1 + R)
    J = 1 / R - np.exp(-2 * R) * (1 + 1 / R)
    return 2 * (K - J * S) / (1 - S * S)


def enhancement(u):
    return np.exp(-u) / (1 - u)


# The separated solution must satisfy the full three-dimensional equation.
R0, h = 8.0, 0.01
for parity in (0, 1):
    state = solve(R0, parity)

    def wave(q):
        a = np.sqrt(q[0]**2 + q[1]**2 + (q[2] + R0 / 2)**2)
        b = np.sqrt(q[0]**2 + q[1]**2 + (q[2] - R0 / 2)**2)
        return X(state, (a + b) / R0) * Y(state, (a - b) / R0)

    for point in ([0.8, 0.3, -3.0], [1.1, 0.2, -1.5]):
        q = np.array(point)
        lap = sum(wave(q + h * s) + wave(q - h * s) - 2 * wave(q)
                  for s in np.eye(3)) / h**2
        a = np.linalg.norm(q + [0, 0, R0 / 2])
        b = np.linalg.norm(q - [0, 0, R0 / 2])
        local_energy = -lap / (2 * wave(q)) - 1 / a - 1 / b
        assert abs(local_energy - state[0]) < 3e-4

# Midplane flux of the undistorted orbital, with a numerical derivative.
def bare_flux(rho):
    def square(z):
        return np.exp(-2 * np.hypot(rho, z)) / np.pi
    d = 1e-4
    return -2 * np.pi * rho * (square(R0/2 + d) - square(R0/2 - d)) / (2 * d)


bare = quad(bare_flux, 0, 30, epsabs=1e-13, limit=200)[0]
assert abs(bare / (R0 * np.exp(-R0)) - 1) < 1e-5

# Tail enhancement from its defining integral, and the two axial weights.
for fraction in (0.25, 0.5, 0.75):
    exponent = quad(lambda r: 1 / (R0 - r) - 1 / R0, 0, fraction * R0)[0]
    assert abs(np.exp(exponent) / enhancement(fraction) - 1) < 1e-10
weight_bare = quad(lambda s: (1 - s)**2, 0, 1)[0]
weight_true = quad(lambda s: (1 - s)**2 * enhancement(s), 0, 1)[0]
weight_half = quad(lambda s: (1 - s)**2 * enhancement(s), 0, 0.5)[0]
assert abs(weight_true - np.exp(-1)) < 1e-10

# Exact identities at finite R, then limits by a cubic in 1/R.
distances = np.array([14.0, 16.0, 18.0, 20.0])
data = [analyse(R) for R in distances]
for R, d in zip(distances, data):
    assert abs(d["surface"] / d["gap"] - 1) < 1e-4
    assert abs(d["projection"] / d["gap"] - 1) < 1e-4
    assert abs(d["lcao"] / lcao_formula(R) - 1) < 1e-5


def limit(values):
    powers = np.vander(1 / distances, increasing=True)
    return np.linalg.solve(powers, np.array(values))


ratio = limit([d["surface"] / asymptotic(R) for R, d in zip(distances, data)])
lcao_limit = limit([d["lcao"] / (R * np.exp(-R))
                    for R, d in zip(distances, data)])[0]
tail = {f: limit([d[f] for d in data])[0] for f in (0.25, 0.5)}
share = limit([d["share"] for d in data])[0]
assert abs(ratio[0] - 1) < 3e-3
assert abs(lcao_limit - 4 * weight_bare) < 3e-3
for f in tail:
    assert abs(tail[f] - enhancement(f)) < 0.01
assert abs(share - weight_half / weight_true) < 0.02

print("MODEL, effective atomic units")
print("R | numerical gap | gap/asymptotic | LCAO/gap")
for R, d in zip(distances, data):
    print(f"{R:.0f} | {d['gap']:.5e} | {d['gap']/asymptotic(R):.5f}"
          f" | {d['lcao']/d['gap']:.5f}")
print(f"gap/asymptotic, limit R->infinity: {ratio[0]:.4f}")
print(f"fitted coefficient of 1/R in that ratio: {ratio[1]:.2f}")
print(f"prefactor of R exp(-R), formula 4/e: {4*weight_true:.5f}")
print(f"prefactor of R exp(-R), LCAO limit: {lcao_limit:.5f}")
print(f"LCAO/true prefactor, e/3: {weight_bare/weight_true:.5f}")
print(f"axial integral, bare and true: {weight_bare:.5f}, {weight_true:.5f}")
for f in tail:
    print(f"A at ra/R={f}: limit {tail[f]:.4f}, formula {enhancement(f):.4f}")
print(f"share of integral from half near a: limit {share:.4f},"
      f" formula {weight_half/weight_true:.4f}")

# GaAs donor pair; rough typical material values.
mass, eps, spacing = 0.067, 12.9, 80.0
hartree_meV = const.value("Hartree energy in eV") * 1e3
bohr_nm = const.value("Bohr radius") * 1e9
length = bohr_nm * eps / mass
energy = hartree_meV * mass / eps**2
print("GaAs PAIR, effective-mass model")
print(f"inputs: mass {mass} m_e, relative permittivity {eps}")
print(f"effective Bohr radius: {length:.3f} nm")
print(f"effective hartree: {energy:.3f} meV; binding {energy/2:.3f} meV")
print("d (nm) | R | gaps (ueV): numerical, asymptotic, LCAO, bare surface")
for d_nm in (80.0, 100.0, 120.0):
    R = d_nm / length
    result = analyse(R)
    assert abs(result["surface"] / result["gap"] - 1) < 1e-5
    unit = energy * 1e3
    print(f"{d_nm:.0f} | {R:.3f} | {result['gap']*unit:.3f},"
          f" {asymptotic(R)*unit:.3f}, {result['lcao']*unit:.3f},"
          f" {R*np.exp(-R)*unit:.3f}")
    if d_nm == spacing:
        main = result

R = spacing / length
gap = main["gap"] * energy  # meV
large = solve(R, 1, 26, 60)[0] - solve(R, 0, 26, 60)[0]
shift = (large - main["gap"]) * energy * 1e3
assert abs(shift) < 1e-5
kB = const.k / const.e * 1e3  # meV/K
print("FOR THE 80 nm PAIR")
print(f"basis 20x25 -> 26x31 (g), 20x24 -> 26x30 (u): shift {shift:.1e} ueV")
print(f"gap as temperature: {gap/kB:.3f} K")
print(f"mean level: {(main['Eg']+main['Eu'])/2*energy:.3f} meV;"
      f" midpoint barrier: {-4/R*energy:.3f} meV")
print(f"isolated-donor 1s to n=2 spacing: {3*energy/8:.3f} meV")

# Effects outside the model, all for the numbers of this pair.
field = gap * 1e-3 / (spacing * 1e-7)  # V/cm
print(f"axial field with a drop of one gap between the donors: {field:.2f} V/cm")
coulomb = energy * length  # meV nm
critical = np.sqrt(coulomb * spacing / gap + spacing**2 / 4)
print(f"axial charge detunes by one gap at {critical:.0f} nm from centre")
density = 1e14  # cm^-3, rough background of charged impurities
distance = density**(-1 / 3) * 1e7
detuning = coulomb * (1/(distance - spacing/2) - 1/(distance + spacing/2))
print(f"background {density:.0e} cm^-3: typical spacing {distance:.0f} nm")
print(f"axial charge there: detuning {detuning*1e3:.1f} ueV,"
      f" total gap {np.hypot(gap, detuning)*1e3:.1f} ueV")
for T in (0.1, 4.2):
    upper = 1 / (1 + np.exp(gap / (kB * T)))
    print(f"upper-state share of the doublet at {T} K: {upper:.4f}")
cell = 0.1  # meV, rough central-cell increase of binding
change = np.exp(-R * (np.sqrt(1 + cell / (energy / 2)) - 1)) - 1
print(f"central-cell shift {cell} meV, tail only: {100*change:.1f} % of gap")
# Nonparabolicity: the next estimate takes the full isolated-donor binding
# along the whole path, which overstates the change in decay at 80 nm.
# It also omits the deepening of the level; the net effect to first order
# is a gap lower by about 7 %.
band_gap = 1520.0  # meV, rough low-temperature value
alpha = (1 - mass)**2 / band_gap
change = np.exp(R * (1 - np.sqrt(1 - alpha * energy / 2))) - 1
print(f"nonparabolicity (band gap {band_gap/1e3:.2f} eV), overestimate of decay part, not net change:"
      f" {100*change:.1f} % of gap")
new_mass = mass + 0.001
new_R = spacing * new_mass / (eps * bohr_nm)
new_gap = asymptotic(new_R) * hartree_meV * new_mass / eps**2
change = new_gap / (asymptotic(R) * energy) - 1
print(f"mass raised by 0.001 m_e, asymptotic formula: {100*change:.1f} % of gap")
print("success")
```

It prints:

```
MODEL, effective atomic units
R | numerical gap | gap/asymptotic | LCAO/gap
14 | 1.74459e-05 | 1.01841 | 0.88290
16 | 2.69771e-06 | 1.01817 | 0.88471
18 | 4.10478e-07 | 1.01754 | 0.88635
20 | 6.16776e-08 | 1.01677 | 0.88781
gap/asymptotic, limit R->infinity: 1.0004
fitted coefficient of 1/R in that ratio: 0.48
prefactor of R exp(-R), formula 4/e: 1.47152
prefactor of R exp(-R), LCAO limit: 1.33333
LCAO/true prefactor, e/3: 0.90609
axial integral, bare and true: 0.33333, 0.36788
A at ra/R=0.25: limit 1.0385, formula 1.0384
A at ra/R=0.5: limit 1.2161, formula 1.2131
share of integral from half near a: limit 0.8241, formula 0.8244
GaAs PAIR, effective-mass model
inputs: mass 0.067 m_e, relative permittivity 12.9
effective Bohr radius: 10.189 nm
effective hartree: 10.956 meV; binding 5.478 meV
d (nm) | R | gaps (ueV): numerical, asymptotic, LCAO, bare surface
80 | 7.852 | 49.369, 49.244, 43.540, 33.465
100 | 9.815 | 8.764, 8.645, 7.711, 5.875
120 | 11.778 | 1.482, 1.457, 1.306, 0.990
FOR THE 80 nm PAIR
basis 20x25 -> 26x31 (g), 20x24 -> 26x30 (u): shift 2.4e-12 ueV
gap as temperature: 0.573 K
mean level: -6.880 meV; midpoint barrier: -5.581 meV
isolated-donor 1s to n=2 spacing: 4.108 meV
axial field with a drop of one gap between the donors: 6.17 V/cm
axial charge detunes by one gap at 427 nm from centre
background 1e+14 cm^-3: typical spacing 215 nm
axial charge there: detuning 199.3 ueV, total gap 205.3 ueV
upper-state share of the doublet at 0.1 K: 0.0032
upper-state share of the doublet at 4.2 K: 0.4660
central-cell shift 0.1 meV, tail only: -6.9 % of gap
nonparabolicity (band gap 1.52 eV), overestimate of decay part, not net change: 1.2 % of gap
mass raised by 0.001 m_e, asymptotic formula: -8.4 % of gap
success
```
